**Coaxial and planar oxide capacitance per channel area**

For channel radius $R$, oxide thickness $t$ and $x=t/R$, the coaxial capacitance per channel area exceeds the planar one by $g=x/\ln(1+x)>1$, and $g\to1$ as $R\to\infty$ at fixed $t$. The program asserts agreement of this formula with a two-dimensional finite-element solution to within 0.05% at five radii from 2 to 200 nm. It also asserts the bounds $\sqrt{1+x}<g<1+x/2$ on a grid of $x$ from $10^{-6}$ to $10^6$, the reversal per gate area, and the lower capacitance of a hollow channel with the gate inside. For $R=4$ nm and 1.5 nm of SiO$_2$, the output gives 2.71 µF/cm² against 2.30 µF/cm², so $g=1.18$. Self-consistent Schrödinger-Poisson estimates at equal charge per area reduce the total gain to 1.10 or 1.14, for isotropic masses of 0.19 and 0.92 electron masses. The solver is tested on known levels, a known charge depth and the potential of a uniform cylinder, and for the light mass on a coarser wire grid and a narrower slab. The size of the total gain is printed, not asserted, because the theorem covers the oxide alone.

## Verification by program

```python
# RESULT UNDER TEST
# A coaxial gate around a channel of radius R, with oxide thickness t, has the
# oxide capacitance per channel area  C_coax = eps / (R ln(1 + t/R)).
# It exceeds the planar value C_plan = eps / t, and tends to it for R >> t.
# Symbols: x = t/R, gain g = C_coax/C_plan = x/ln(1+x), eps = kappa*eps0.
# Lengths are in nm, energies in eV, fields in V/nm unless a label says otherwise.
# The theorem is for the oxide alone; the channel's own response is sized separately.
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import airy, ai_zeros, jn_zeros, expit


def gain(x):
    return x / np.log1p(x)


def solve_annulus(inner, outer, n_r=30, n_t=360):
    """Linear finite elements in Cartesian x, y for Laplace's equation.
    Potential 0 on the inner circle and 1 on the outer one.
    Returns capacitance per length divided by eps, radii, nodal potential."""
    radii = np.linspace(inner, outer, n_r + 1)
    angles = 2 * np.pi * np.arange(n_t) / n_t
    px = np.outer(radii, np.cos(angles)).ravel()
    py = np.outer(radii, np.sin(angles)).ravel()
    i, j = np.meshgrid(np.arange(n_r), np.arange(n_t), indexing="ij")
    a = (i * n_t + j).ravel()
    d = (i * n_t + (j + 1) % n_t).ravel()
    b, c = a + n_t, d + n_t
    tri = np.vstack([np.column_stack([a, b, c]), np.column_stack([a, c, d])])
    nxt, prv = tri[:, [1, 2, 0]], tri[:, [2, 0, 1]]
    gy = py[nxt] - py[prv]
    gx = px[prv] - px[nxt]
    twice_area = np.abs(gy[:, 0] * gx[:, 1] - gy[:, 1] * gx[:, 0])
    local = gy[:, :, None] * gy[:, None, :] + gx[:, :, None] * gx[:, None, :]
    local = local / (2 * twice_area[:, None, None])
    rows = np.repeat(tri, 3, axis=1).ravel()
    cols = np.tile(tri, (1, 3)).ravel()
    size = (n_r + 1) * n_t
    stiff = coo_matrix((local.ravel(), (rows, cols)), shape=(size, size)).tocsr()
    phi = np.zeros(size)
    phi[n_r * n_t:] = 1.0
    free = np.arange(n_t, n_r * n_t)
    load = -(stiff @ phi)[free]
    phi[free] = spsolve(stiff[free][:, free].tocsc(), load)
    return phi @ (stiff @ phi), radii, phi.reshape(n_r + 1, n_t)


# ---------- example inputs: rough values for a silicon nanowire transistor ----------
R, t, V_ox = 4.0, 1.5, 0.5
k_ox, k_si = 3.9, 11.7
m_light, m_heavy = 0.19, 0.92
barrier, m_ox = 3.1, 0.5
E_break = 10.0          # MV/cm
T = 300.0               # K
x = t / R

# ---------- main formula against the finite-element solution ----------
radius_list = [2.0, 4.0, 8.0, 20.0, 200.0]
fem_gain = []
for radius in radius_list:
    cap, nodes, phi = solve_annulus(radius, radius + t)
    ratio = cap / (2 * np.pi * radius) * t
    fem_gain.append(ratio)
    assert abs(ratio / gain(t / radius) - 1) < 5e-4
    assert ratio > 1
    if radius == R:
        profile = np.log(nodes / R) / np.log1p(x)
        assert np.max(np.abs(phi - profile[:, None])) < 5e-4
        gate_area_ratio = cap / (2 * np.pi * (R + t)) * t
assert all(p > q for p, q in zip(fem_gain, fem_gain[1:]))
assert abs(fem_gain[-1] - 1) < 0.005
assert gate_area_ratio < 1

# Control: gate inside a hollow channel whose surface has the same radius R.
core_cap, _, _ = solve_annulus(R - t, R)
core_gain = core_cap / (2 * np.pi * R) * t
assert core_gain < 1
assert abs(core_gain / (-x / np.log1p(-x)) - 1) < 5e-4

# ---------- bounds and large-radius expansion ----------
mp.mp.dps = 50
previous = mp.mpf(1)
for power in np.linspace(-6, 6, 121):
    y = mp.mpf(10) ** mp.mpf(float(power))
    g = 1 / mp.quad(lambda s: 1 / (1 + s * y), [0, 1]) if 0.01 < y < 5 else y / mp.log(1 + y)
    assert mp.sqrt(1 + y) < g < 1 + y / 2
    assert 1 + y / 2 - g < (mp.sqrt(1 + y) - 1) ** 2 / 2 < y ** 2 / 8
    assert g > previous
    previous = g
s = sp.symbols("s", positive=True)
series = sp.series(s / sp.log(1 + s), s, 0, 3).removeO()
assert sp.expand(series - (1 + s / 2 - s ** 2 / 12)) == 0
u = sp.symbols("u", positive=True)
y_of_u = sp.exp(2 * u) - 1
assert sp.simplify((y_of_u / (2 + y_of_u) - sp.tanh(u)).rewrite(sp.exp)) == 0
assert sp.simplify((y_of_u / sp.exp(u) - 2 * sp.sinh(u)).rewrite(sp.exp)) == 0

# ---------- capacitance, charge and field of the example ----------
eps = k_ox * const.epsilon_0
to_uF_cm2 = 100.0       # 1 F/m2 = 100 uF/cm2
C_plan = eps / (t * 1e-9) * to_uF_cm2
C_coax = eps / (R * 1e-9 * np.log1p(x)) * to_uF_cm2
t_eq = R * np.log1p(x)
bohr = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy"][0]
au_cap = const.e ** 2 / (hartree * bohr ** 2) * to_uF_cm2
C_plan_au = k_ox / (4 * np.pi * t * 1e-9 / bohr)
assert abs(C_plan_au * au_cap / C_plan - 1) < 1e-7
Q_coax, Q_plan = C_coax * V_ox, C_plan * V_ox           # uC/cm2
n_sheet = Q_coax * 1e-6 / const.e                       # 1/cm2
n_line = n_sheet * 1e-14 * 2 * np.pi * R                # 1/nm
F_coax, F_plan = V_ox / t_eq, V_ox / t                  # V/nm
F_gate = F_coax * R / (R + t)
drop = quad(lambda r: F_coax * R / r, R, R + t)[0]
assert abs(drop - V_ox) < 1e-10
V_break = E_break / 10 * t_eq
assert F_coax * 10 < E_break

# ---------- tunnelling through the oxide, WKB ----------
h2m = const.hbar ** 2 / (2 * const.m_e * const.e) * 1e18   # eV nm2
kT = const.k * T / const.e


def transmission(potential):
    kappa = lambda z: np.sqrt(m_ox * (barrier - potential(z)) / h2m)
    return np.exp(-2 * quad(kappa, 0, t)[0])


T_coax = transmission(lambda z: V_ox * np.log1p(z / R) / np.log1p(x))
T_plan = transmission(lambda z: V_ox * z / t)
assert T_coax > T_plan

# ---------- self-consistent charge in the channel, wire and plane ----------
# shape = 1: cylinder of radius 'width'; shape = 0: one surface of a thick slab,
# 'width' being the distance from its surface to its middle plane.
# Six isotropic valleys; energies are measured from the band edge at the surface.
coulomb = const.e / const.epsilon_0 * 1e9                  # e2/eps0 in eV nm
q_grid = np.arange(0, 9, 0.05)
q_weight = np.full(q_grid.size, 0.05)
q_weight[0] = 0.025


def bound_states(mass, shape, m, potential, width, count):
    """Levels and cell probabilities; the wave function vanishes at the oxide."""
    n = potential.size
    h = width / n
    centre = (np.arange(n) + 0.5) * h
    face = (np.arange(n + 1) * h) ** shape
    face[0] = 0.0
    face[-1] *= 2.0                       # the wall is half a cell away
    volume = centre ** shape
    scale = h2m / mass
    diagonal = scale * ((face[:-1] + face[1:]) / (volume * h * h)
                        + m * m / centre ** 2) + potential
    off = -scale * face[1:-1] / (h * h * np.sqrt(volume[:-1] * volume[1:]))
    level, vector = eigh_tridiagonal(diagonal, off, select="i",
                                     select_range=(0, count - 1))
    return level, vector ** 2


def band_bending(cell_charge, shape, width):
    """Electron energy from Gauss's law; charge is per channel surface area."""
    n = cell_charge.size
    h = width / n
    outer_face = np.arange(1, n + 1) * h
    field = coulomb / k_si * np.cumsum(cell_charge) * (width / outer_face) ** shape
    step = field * h
    step[-1] *= 0.5
    return np.cumsum(step[::-1])[::-1]


def channel(mass, density, shape, width, cells, start=None):
    """Fermi level above the surface band edge, mean depth, potential."""
    centre = (np.arange(cells) + 0.5) * width / cells
    if start is None:
        guess = np.exp(-(width - centre) / 1.2) * centre ** shape
        start = band_bending(density * guess / guess.sum(), shape, width)
    potential, mix, last = start.copy(), 0.3 if shape else 0.15, np.inf
    for _ in range(800):
        levels, clouds, weights = [], [], []
        for m in range(15 if shape else 1):
            level, cloud = bound_states(mass, shape, m, potential, width,
                                        6 if shape else 20)
            levels.append(level)
            clouds.append(cloud)
            weights.append(np.full(level.size, 2.0 if m else 1.0))
        levels, weights = np.concatenate(levels), np.concatenate(weights)
        clouds = np.hstack(clouds)

        def filling(mu):
            eta = (mu - levels) / kT
            if shape:
                integral = expit(eta[:, None] - q_grid ** 2) @ q_weight
                per_state = 12 / np.pi * np.sqrt(kT * mass / h2m) * integral
                return weights * per_state / (2 * np.pi * width)
            return 12 * mass / (4 * np.pi * h2m) * kT * np.logaddexp(0, eta)

        mu = brentq(lambda e: filling(e).sum() - density, -1.0, 2.0, xtol=1e-12)
        charge = clouds @ filling(mu)
        change = band_bending(charge, shape, width) - potential
        size = np.max(np.abs(change))
        if size < 1e-7:
            return mu, charge @ (width - centre) / density, potential
        if size > last:
            mix = max(0.03, 0.7 * mix)
        last = size
        potential = potential + mix * change
    raise AssertionError("self-consistent channel did not converge")


def channel_thickness(mass, density, shape, width, cells):
    """Channel response as an added oxide thickness, and mean charge depth."""
    low = channel(mass, 0.98 * density, shape, width, cells)
    high = channel(mass, 1.02 * density, shape, width, cells, low[2])
    slope = (high[0] - low[0]) / (0.04 * density)
    return k_ox * slope / coulomb, 0.5 * (low[1] + high[1])


# Solver checks: Bessel levels, Airy depth, potential of a uniform cylinder.
for m in (0, 1, 3):
    level, _ = bound_states(m_light, 1, m, np.zeros(100), R, 2)
    reference = h2m / m_light * (jn_zeros(m, 2) / R) ** 2
    assert np.max(np.abs(level / reference - 1)) < 5e-3
a1 = ai_zeros(1)[0][0]
norm = quad(lambda z: airy(z + a1)[0] ** 2, 0, 15)[0]
mean_s = quad(lambda z: z * airy(z + a1)[0] ** 2, 0, 15)[0] / norm
assert abs(mean_s + 2 * a1 / 3) < 1e-6
slab = 12.0
z_slab = slab - (np.arange(240) + 0.5) * slab / 240
F_test = 0.5 * F_coax * k_ox / k_si
_, cloud = bound_states(m_light, 0, 0, F_test * z_slab, slab, 1)
airy_depth = mean_s * (h2m / (m_light * F_test)) ** (1 / 3)
assert abs(cloud[:, 0] @ z_slab / airy_depth - 1) < 5e-3
r_cell = (np.arange(100) + 0.5) * R / 100
uniform = band_bending(r_cell / r_cell.sum(), 1, R)
parabola = coulomb / k_si * (R ** 2 - r_cell ** 2) / (2 * R)
assert np.max(np.abs(uniform - parabola)) < 5e-3 * parabola[0]


def coax_total(d, thickness=t):
    """Oxide-equivalent planar thickness with a charge sheet at R - d."""
    return R * (np.log1p(thickness / R) + k_ox / k_si * np.log(R / (R - d)))


def plan_total(d, thickness=t):
    return thickness + d * k_ox / k_si


area_density = n_sheet * 1e-14                             # 1/nm2
depth_rows = []
for mass in (m_light, m_heavy):
    add_wire, d_wire = channel_thickness(mass, area_density, 1, R, 100)
    add_plan, d_plan = channel_thickness(mass, area_density, 0, slab, 240)
    assert add_wire > 0 and add_plan > 0
    if mass == m_light:
        coarse, _ = channel_thickness(mass, area_density, 1, R, 60)
        narrow, _ = channel_thickness(mass, area_density, 0, 10.0, 200)
        assert abs(coarse / add_wire - 1) < 0.02
        assert abs(narrow / add_plan - 1) < 0.02
    direct = (quad(lambda r: R / r, R, R + t)[0]
              + quad(lambda r: k_ox / k_si * R / r, R - d_wire, R)[0])
    assert abs(direct / coax_total(d_wire) - 1) < 1e-9
    assert plan_total(d_wire) / coax_total(d_wire) < gain(x)
    t_cross = brentq(lambda q: plan_total(d_wire, q) - coax_total(d_wire, q), 1e-4, 50)
    assert plan_total(d_wire, 0.8 * t_cross) < coax_total(d_wire, 0.8 * t_cross)
    assert plan_total(d_wire, 1.2 * t_cross) > coax_total(d_wire, 1.2 * t_cross)
    depth_rows.append((mass, d_wire, d_plan, add_wire, add_plan,
                       t_eq / (t_eq + add_wire),
                       (t + add_plan) / (t_eq + add_wire), t_cross))

# ---------- degeneracy: subbands of a hard-wall [100] silicon wire ----------
zeros = np.array([jn_zeros(m, 5) for m in range(13)])
angular = np.where(np.arange(13) == 0, 1, 2)[:, None] * np.ones((1, 5))
m_mean = 2 / (1 / m_light + 1 / m_heavy)
valleys = [(2, m_light, m_heavy), (4, m_mean, m_light)]   # count, in-plane, axial
k_grid = np.linspace(0, 7, 1401)
k_weight = np.full(k_grid.size, k_grid[1])
k_weight[[0, -1]] *= 0.5


def line_density(fermi):
    total = 0.0
    for count, m_plane, m_axis in valleys:
        level = h2m / m_plane * (zeros / R) ** 2
        energy = level[:, :, None] + h2m / m_axis * k_grid ** 2
        filled = expit((fermi - energy) / kT) @ k_weight
        total += count * 2 / np.pi * np.sum(angular * filled)
    return total


def density_slope(fermi, step=1e-4):
    return (line_density(fermi + step) - line_density(fermi - step)) / (2 * step)


assert abs(density_slope(-0.5) * kT / line_density(-0.5) - 1) < 1e-3
E_F = brentq(lambda e: line_density(e) - n_line, -0.5, 1.0)
E_low = min(h2m / m_plane * (zeros[0, 0] / R) ** 2 for _, m_plane, _ in valleys)
C_q = const.e * density_slope(E_F) / (2 * np.pi * R) * 1e18 * to_uF_cm2
keep_q = C_q / (C_q + C_coax)

# ---------- printed numbers ----------
print("Rough inputs: silicon nanowire with SiO2 and a coaxial gate")
print(f"channel radius R = {R:.1f} nm, oxide thickness t = {t:.1f} nm")
print(f"oxide voltage = {V_ox:.2f} V, temperature = {T:.0f} K")
print(f"relative permittivity: oxide {k_ox:.1f}, silicon {k_si:.1f}")
print(f"x = t/R = {x:.4f}, ln(1+x) = {np.log1p(x):.5f}")
print("Main results")
print(f"planar capacitance = {C_plan:.3f} uF/cm2 = {C_plan_au:.5f} a.u.")
print(f"coaxial capacitance = {C_coax:.3f} uF/cm2 = {C_coax / au_cap:.5f} a.u.")
print(f"gain g = {gain(x):.4f}")
print(f"lower bound sqrt(1+x) = {np.sqrt(1 + x):.4f}")
print(f"upper bound 1+x/2 = {1 + x / 2:.4f}")
print(f"equivalent planar thickness = {t_eq:.3f} nm")
print(f"coaxial / planar per GATE area = {gate_area_ratio:.4f}")
print(f"gate inside hollow channel / planar = {core_gain:.4f}")
print("Approach to the plane at the same t")
for radius, numeric in zip(radius_list, fem_gain):
    q = t / radius
    print(f"R = {radius:5.0f} nm: g = {gain(q):.5f}, finite elements {numeric:.5f},"
          f" 1+t/2R = {1 + q / 2:.5f}")
print("Charge and field at the stated oxide voltage")
print(f"charge: coaxial {Q_coax:.3f}, planar {Q_plan:.3f} uC/cm2")
print(f"electrons: {n_sheet:.3e} per cm2, {n_line:.3f} per nm of wire")
print(f"field at channel: coaxial {10 * F_coax:.3f}, planar {10 * F_plan:.3f} MV/cm")
print(f"coaxial field at gate = {10 * F_gate:.3f} MV/cm")
print("Neglected effects")
print(f"rough breakdown field = {E_break:.0f} MV/cm, reached at {V_break:.2f} V")
print(f"tunnel barrier {barrier:.1f} eV, oxide mass {m_ox:.1f} m_e (rough)")
print(f"WKB transmission: coaxial {T_coax:.2e}, planar {T_plan:.2e}")
print(f"ratio of transmissions = {T_coax / T_plan:.3f}")
print("Self-consistent channel, wire and plane at the coaxial charge per area")
for mass, dw, dp, aw, ap, keep, total_gain, cross in depth_rows:
    print(f"mass {mass:.2f} m_e: mean charge depth wire {dw:.3f}, plane {dp:.3f} nm")
    print(f"  added oxide-equivalent thickness: wire {aw:.3f}, plane {ap:.3f} nm")
    print(f"  coaxial capacitance kept {keep:.3f}, total gain {total_gain:.4f}")
    print(f"  sheet at common depth {dw:.3f} nm: reversal below t = {cross:.3f} nm")
print("Flat-bottomed [100] wire, separate estimate of degeneracy")
print(f"averaged in-plane mass of four valleys = {m_mean:.3f} m_e")
print(f"Fermi level above lowest subband = {E_F - E_low:.4f} eV, kT = {kT:.4f} eV")
print(f"quantum capacitance = {C_q:.1f} uF/cm2, coaxial kept {keep_q:.3f}")
print("ALL CHECKS PASSED")
```

Output:

```
Rough inputs: silicon nanowire with SiO2 and a coaxial gate
channel radius R = 4.0 nm, oxide thickness t = 1.5 nm
oxide voltage = 0.50 V, temperature = 300 K
relative permittivity: oxide 3.9, silicon 11.7
x = t/R = 0.3750, ln(1+x) = 0.31845
Main results
planar capacitance = 2.302 uF/cm2 = 0.01095 a.u.
coaxial capacitance = 2.711 uF/cm2 = 0.01289 a.u.
gain g = 1.1776
lower bound sqrt(1+x) = 1.1726
upper bound 1+x/2 = 1.1875
equivalent planar thickness = 1.274 nm
coaxial / planar per GATE area = 0.8564
gate inside hollow channel / planar = 0.7979
Approach to the plane at the same t
R =     2 nm: g = 1.34021, finite elements 1.34028, 1+t/2R = 1.37500
R =     4 nm: g = 1.17757, finite elements 1.17761, 1+t/2R = 1.18750
R =     8 nm: g = 1.09107, finite elements 1.09110, 1+t/2R = 1.09375
R =    20 nm: g = 1.03705, finite elements 1.03707, 1+t/2R = 1.03750
R =   200 nm: g = 1.00375, finite elements 1.00377, 1+t/2R = 1.00375
Charge and field at the stated oxide voltage
charge: coaxial 1.355, planar 1.151 uC/cm2
electrons: 8.460e+12 per cm2, 2.126 per nm of wire
field at channel: coaxial 3.925, planar 3.333 MV/cm
coaxial field at gate = 2.855 MV/cm
Neglected effects
rough breakdown field = 10 MV/cm, reached at 1.27 V
tunnel barrier 3.1 eV, oxide mass 0.5 m_e (rough)
WKB transmission: coaxial 1.13e-08, planar 1.08e-08
ratio of transmissions = 1.044
Self-consistent channel, wire and plane at the coaxial charge per area
mass 0.19 m_e: mean charge depth wire 1.817, plane 2.924 nm
  added oxide-equivalent thickness: wire 0.641, plane 0.606 nm
  coaxial capacitance kept 0.665, total gain 1.0995
  sheet at common depth 1.817 nm: reversal below t = 1.409 nm
mass 0.92 m_e: mean charge depth wire 1.281, plane 2.067 nm
  added oxide-equivalent thickness: wire 0.382, plane 0.382 nm
  coaxial capacitance kept 0.769, total gain 1.1364
  sheet at common depth 1.281 nm: reversal below t = 0.897 nm
Flat-bottomed [100] wire, separate estimate of degeneracy
averaged in-plane mass of four valleys = 0.315 m_e
Fermi level above lowest subband = 0.0375 eV, kT = 0.0259 eV
quantum capacitance = 27.8 uF/cm2, coaxial kept 0.911
ALL CHECKS PASSED
```
